**Black in the visible, insulating at dc: a test with model slabs**

The program compares a semiconductor of direct gap $E_g=1.2$ eV with two free-carrier metals, each 2 µm thick and held between diamonds. $T$ and $R$ are the transmitted and reflected fractions, $\varepsilon$ is the dielectric function and $\alpha$ the absorption coefficient. It asserts that the absorption formula agrees with a golden-rule sum over wavevectors, that the static response agrees with diagonalization in a weak field, and that the real part of $\varepsilon$ agrees with a principal-value integral. Further assertions compare the slab formula with direct integration of the wave equation, the carrier density with Fermi statistics, and the metal's response with its equation of motion. With sharp bands and no electron–hole attraction, the semiconductor transmits less than $1.5\times10^{-5}$ of visible light but 98% at 0.5 eV, and its dc conductivity at 300 K is $2.4\times10^{-9}$ S/cm. A poor metal with about 1700 S/cm also meets the criterion for blackness, $T<1\%$ and $R<10\%$, while a good metal reflects at least 71%. In the same idealization, with the other parameters fixed, the semiconductor's largest visible transmission reaches 1% at a gap of 1.57 eV, so blackness alone does not show that the gap is zero.

## Numerical verification

```python
"""Visible blackness does not prove metallic conduction.

Result under test: a slab with an open direct gap can transmit < 1% and
reflect < 10% throughout the visible, yet transmit infrared light and have
a thermally activated dc conductivity. A poor metal can look equally black.
Symbols: E photon energy, Eg gap, Ep = 2 P^2/m momentum-coupling energy,
mu reduced mass, eps dielectric function, N = sqrt(eps), d thickness,
n0 diamond index, alpha intensity absorption coefficient.
Internal units are eV and angstrom; e^2 is the Gaussian squared charge.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

pi = np.pi
charge = sc.e
e2 = charge / (4*pi*sc.epsilon_0) * 1e10
h2m = sc.hbar**2 / (sc.m_e*charge) * 1e20
hc = sc.hbar*sc.c/charge * 1e10
kB = sc.k/charge

# Round parameters, in the rough regime of strongly compressed hydrogen.
gap, coupling, mass_red = 1.2, 4.0, 0.25
mass_c, mass_v = 0.5, 0.5
eps_b, n0, thickness = 6.0, 2.4, 2.0e4
density = 0.5
metal_plasma, damping = 5.0, 2.0
mobility_sum = 20.0
visible = np.linspace(1.65, 3.10, 146)
mid, infrared = 2.2, 0.5
strength = e2*h2m*coupling*(2*mass_red/h2m)**1.5


def eps_semi(E, Eg=gap):
    root = np.conj(np.sqrt((Eg-E)+0j))
    return eps_b + strength/E**2*(2*np.sqrt(Eg)-np.sqrt(Eg+E)-root)


def eps_drude(E, plasma, background):
    return background - plasma**2/(E**2+1j*damping*E)


def slab(E, eps, d=thickness):
    N = np.sqrt(eps+0j)
    r = (n0-N)/(n0+N)
    phase = np.exp(1j*E*N*d/hc)
    denominator = 1-r**2*phase**2
    trans = (1-r**2)*phase/denominator
    refl = r*(1-phase**2)/denominator
    return abs(trans)**2, abs(refl)**2


def absorption_cm(E, eps):
    return 2*E*np.sqrt(eps+0j).imag/hc*1e8


def optical_sigma(E, eps):
    return sc.epsilon_0*(E*charge/sc.hbar)*eps.imag/100


def carriers(Eg, temp, mc=mass_c, mv=mass_v):
    thermal = kB*temp
    n = 2*(np.sqrt(mc*mv)*thermal/(2*pi*h2m))**1.5
    return n*np.exp(-Eg/(2*thermal))*1e24


# Golden-rule sum on a three-dimensional grid, with a narrow Gaussian delta.
a_band = h2m/(2*mass_red)
kmax, points = np.sqrt(1.5/a_band), 110
step = kmax/points
axis = (np.arange(points)+0.5)*step
k2 = (axis[:, None, None]**2+axis[None, :, None]**2
      + axis[None, None, :]**2)
width = 0.05
delta = np.exp(-((gap+a_band*k2-mid)/width)**2/2)
delta_sum = delta.sum()*8*step**3/(width*np.sqrt(2*pi))
joint = 2*delta_sum/(2*pi)**3
eps2_grid = 4*pi**2*e2*h2m*coupling/2*joint/mid**2
assert abs(eps2_grid/eps_semi(mid).imag-1) < 2e-3

# Static response from diagonalization in a small electric field.
nodes, weights = np.polynomial.legendre.leggauss(200)
theta = (nodes+1)*pi/4
theta_w = weights*pi/4
k_scale = np.sqrt(gap/a_band)
k = k_scale*np.tan(theta)
transition = gap+a_band*k**2
dipole = np.sqrt(h2m*coupling/2)/transition
field = 1e-3*transition/dipole
matrices = np.zeros((len(k), 2, 2))
matrices[:, 1, 1] = transition
matrices[:, 0, 1] = matrices[:, 1, 0] = field*dipole
ground = np.linalg.eigvalsh(matrices)[:, 0]
polarizability = -2*ground/field**2
measure = k**2/pi**2*k_scale/np.cos(theta)**2*theta_w
static_num = eps_b+4*pi*e2*np.sum(measure*polarizability)
eps_static = eps_b+strength/(4*gap**1.5)
assert abs(static_num/eps_static-1) < 1e-5

# Causality: principal-value integration determines the real part.
def eps2_direct(E):
    return strength*np.sqrt(max(E-gap, 0))/E**2


for energy in (1.65, mid, 3.10):
    near = quad(lambda x: x*eps2_direct(x)/(x+energy), gap, 6,
                weight='cauchy', wvar=energy, limit=400)[0]
    far = quad(lambda x: x*eps2_direct(x)/(x*x-energy**2),
               6, np.inf, limit=400)[0]
    real_num = eps_b+2/pi*(near+far)
    assert abs(real_num-eps_semi(energy).real) < 2e-4

# Direct integration of the wave equation through the slab.
for energy in (infrared, 1.65):
    eps = eps_semi(energy)
    q = energy/hc
    # Scaled distance runs backward from the exit face.
    length = q*thickness
    wave = solve_ivp(lambda s, y: [-y[1], eps*y[0]],
                     (0, length), [1+0j, 1j*n0],
                     method='DOP853', rtol=1e-10, atol=1e-12)
    value, slope = wave.y[:, -1]
    incoming = (value+slope/(1j*n0))/2
    reflected = (value-slope/(1j*n0))/2
    T_ode, R_ode = 1/abs(incoming)**2, abs(reflected/incoming)**2
    T_formula, R_formula = slab(energy, eps)
    assert abs(T_ode/T_formula-1) < 1e-6
    assert abs(R_ode-R_formula) < 1e-7

# Carrier density from Fermi occupations and charge neutrality.
def fermi_density(mass, distance, temp):
    thermal = kB*temp
    prefactor = (2*mass*thermal/h2m)**1.5/(2*pi**2)
    integral = quad(lambda x: np.sqrt(x)/(np.exp(x+distance/thermal)+1),
                    0, 60, epsabs=0, epsrel=1e-9, limit=300)[0]
    return prefactor*integral*1e24


test_mc, test_mv = 0.4, 2/3
chem = brentq(lambda c: np.log(fermi_density(test_mc, gap-c, 300)
              / fermi_density(test_mv, c, 300)), 0.3, 0.9)
n_num = fermi_density(test_mc, gap-chem, 300)
assert abs(n_num/carriers(gap, 300, test_mc, test_mv)-1) < 1e-6

# Drude response from the driven equation of motion.
period = 2*pi/mid
times = 15+np.arange(400)*period/400
motion = solve_ivp(lambda t, v: -damping*v+np.cos(mid*t),
                   (0, times[-1]), [0.0], t_eval=times,
                   rtol=1e-9, atol=1e-11)
response = 2*np.mean(motion.y[0]*np.exp(1j*mid*times))
eps_motion = eps_b+1j*metal_plasma**2*response/mid
assert abs(eps_motion-eps_drude(mid, metal_plasma, eps_b)) < 1e-5

# Low-frequency reflection of a thick metal.
low = 1e-7
N_low = np.sqrt(eps_drude(low, metal_plasma, eps_b))
loss = 1-abs((n0-N_low)/(n0+N_low))**2
loss_formula = 2*n0*np.sqrt(2*low*damping/metal_plasma**2)
assert abs(loss/loss_formula-1) < 0.01

# Visible appearance of the three model materials.
T_semi, R_semi = slab(visible, eps_semi(visible))
eps_poor = eps_drude(visible, metal_plasma, eps_b)
T_poor, R_poor = slab(visible, eps_poor)
full_plasma = np.sqrt(4*pi*e2*h2m*density)
eps_good = eps_drude(visible, full_plasma, 1.0)
T_good, R_good = slab(visible, eps_good)
assert T_semi.max() < 0.01 and R_semi.max() < 0.10
assert T_poor.max() < 0.01 and R_poor.max() < 0.10
assert R_good.min() > 0.5
T_ir, R_ir = slab(infrared, eps_semi(infrared))
T_ir_poor, R_ir_poor = slab(
    infrared, eps_drude(infrared, metal_plasma, eps_b))
assert T_ir > 0.9 and T_ir_poor < 1e-6


def max_transmission(Eg):
    return slab(visible, eps_semi(visible, Eg))[0].max()


gap_list = (0.3, 0.6, 0.9, 1.2, 1.5, 2.2)
gap_trans = [max_transmission(Eg) for Eg in gap_list]
for Eg, transmission in zip(gap_list[:-1], gap_trans[:-1]):
    assert transmission < 0.01
    assert slab(visible, eps_semi(visible, Eg))[1].max() < 0.10
assert gap_trans[-1] > 0.9
critical_gap = brentq(lambda Eg: max_transmission(Eg)-0.01, 1.3, 1.649)

# Conductivities and the condition for a meaningful metallic mean free path.
sigma_300 = carriers(gap, 300)*charge*mobility_sum
sigma_200 = carriers(gap, 200)*charge*mobility_sum
sigma_indirect = carriers(0.8, 300)*charge*mobility_sum
sigma_poor = (sc.epsilon_0*metal_plasma**2/damping
              * charge/sc.hbar/100)
poor_density = metal_plasma**2/(4*pi*e2*h2m)
k_fermi = (3*pi**2*poor_density)**(1/3)
kf_path = h2m*k_fermi**2/damping
assert kf_path > 1 and sigma_poor/sigma_300 > 1e9

# Spectral weight used by absorption up to the violet edge.
weight = quad(lambda E: E*eps2_direct(E), gap, 3.10)[0]
drude_weight = quad(lambda E: E*eps_drude(E, full_plasma, 1).imag,
                    0, np.inf)[0]
assert abs(drude_weight/(pi*full_plasma**2/2)-1) < 1e-7
weight_fraction = weight/drude_weight

# Electron-hole attraction: contact enhancement from Coulomb waves.
rydberg = e2**2/(2*h2m)
binding = rydberg*mass_red/eps_static**2


def attraction_factor(E):
    x = 2*pi*np.sqrt(binding/(E-gap))
    return x/(1-np.exp(-x))


for energy in (1.65, 3.10):
    eta = -np.sqrt(binding/(energy-gap))
    rho = mp.mpf('1e-7')
    contact = float((mp.coulombf(0, eta, rho)/rho)**2)
    assert abs(contact/attraction_factor(energy)-1) < 1e-5

# Pessimistic nonparabolic two-band estimate: the weakened matrix element for
# wavevectors along the field is used for all directions. The average over
# directions in an isotropic two-band model is larger.
def band_pair(wave_number):
    mixing = np.sqrt(gap*a_band/2)*wave_number
    values, vectors = np.linalg.eigh([[0, mixing], [mixing, gap]])
    exchange = np.array([[0, 1], [1, 0]])
    element = vectors[:, 0] @ exchange @ vectors[:, 1]
    return values[1]-values[0], element**2


def band_factor(E):
    return np.sqrt((E+gap)/(2*gap))*gap/E


k_edge = brentq(lambda x: band_pair(x)[0]-3.10, 0.01, 3)
dk = 1e-5
slope = (band_pair(k_edge+dk)[0]-band_pair(k_edge-dk)[0])/(2*dk)
k_par = np.sqrt((3.10-gap)/a_band)
factor_num = (k_edge**2/slope)/(k_par/(2*a_band))*band_pair(k_edge)[1]
assert abs(factor_num/band_factor(3.10)-1) < 1e-6
eps_np = eps_semi(visible).real+1j*eps_semi(visible).imag*band_factor(visible)
T_np = slab(visible, eps_np)[0].max()
assert T_np < 0.01

# Illustrative estimates of two infrared losses left out of the ideal gap model.
# At this low mobility the Drude form for defect carriers is outside its range,
# and localized carriers may absorb more.
tail_energy = 0.1
tail_alpha = absorption_cm(mid, eps_semi(mid))*np.exp(
    -(gap-infrared)/tail_energy)
tail_depth = tail_alpha*thickness*1e-8
defect_density = 1e18
defect_plasma2 = 4*pi*e2*h2m*defect_density*1e-24/mass_c
single_mobility = mobility_sum/2
defect_damping = sc.hbar/(mass_c*sc.m_e*single_mobility*1e-4)
defect_eps = eps_semi(infrared)-defect_plasma2/(
    infrared**2+1j*defect_damping*infrared)
defect_depth = absorption_cm(infrared, defect_eps)*thickness*1e-8
defect_sigma = defect_density*charge*single_mobility
assert tail_depth < 0.1 and defect_depth < 0.1


def show(label, value, unit=''):
    print(f'{label}: {value:.4g} {unit}'.rstrip())


show('Direct gap', gap, 'eV')
show('Coupling energy Ep', coupling, 'eV')
show('Reduced mass / electron mass', mass_red)
show('Each band mass / electron mass', mass_c)
show('Background dielectric constant', eps_b)
show('Diamond index', n0)
show('Slab thickness', thickness/1e4, 'um')
show('Electron density', density, '1/angstrom^3')
show('Absorption strength A', strength, 'eV^(3/2)')
show('Static dielectric constant', eps_static)
for energy in (1.65, mid, 3.10):
    eps = eps_semi(energy)
    alpha = absorption_cm(energy, eps)
    print(f'E={energy:.2f} eV: eps1={eps.real:.3f}, eps2={eps.imag:.3f}')
    print(f'  alpha={alpha:.3e} 1/cm, alpha*d={alpha*thickness*1e-8:.2f}')
    print(f'  T={slab(energy, eps)[0]:.2e}, R={slab(energy, eps)[1]:.4f}')
show('Semiconductor: largest visible T', T_semi.max())
show('Semiconductor: largest visible R', R_semi.max())
show('Semiconductor: T at 0.5 eV', T_ir)
show('Same material, 0.1 um: T at 2.2 eV', slab(mid, eps_semi(mid), 1e3)[0])
for Eg, transmission in zip(gap_list, gap_trans):
    print(f'Gap {Eg:.1f} eV: largest visible T = {transmission:.2e}')
show('Largest gap with visible T below 1%', critical_gap, 'eV')
show('Poor metal: plasma energy', metal_plasma, 'eV')
show('Both metals: damping energy', damping, 'eV')
show('Poor metal: largest visible T', T_poor.max())
show('Poor metal: largest visible R', R_poor.max())
show('Poor metal: T at 0.5 eV', T_ir_poor)
show('Poor metal: kF times mean free path', kf_path)
show('Good metal: plasma energy', full_plasma, 'eV')
show('Good metal: smallest visible R', R_good.min())
show('Semiconductor sigma at 2.2 eV', optical_sigma(mid, eps_semi(mid)), 'S/cm')
show('Poor metal sigma at 2.2 eV', optical_sigma(
    mid, eps_drude(mid, metal_plasma, eps_b)), 'S/cm')
show('Sum of carrier mobilities', mobility_sum, 'cm2/Vs')
show('Intrinsic carriers, 300 K', carriers(gap, 300), '1/cm^3')
show('Semiconductor dc sigma, 300 K', sigma_300, 'S/cm')
show('Semiconductor dc sigma, 200 K', sigma_200, 'S/cm')
show('Poor metal dc sigma', sigma_poor, 'S/cm')
show('With 0.8 eV indirect gap: dc sigma, 300 K', sigma_indirect, 'S/cm')
show('Spectral weight used up to 3.1 eV', 100*weight_fraction, '%')
show('Exciton binding estimate', binding, 'eV')
print(f'Attraction factors at 1.65, 3.10 eV: '
      f'{attraction_factor(1.65):.2f}, {attraction_factor(3.10):.2f}')
show('Pessimistic bound on nonparabolic absorption factor at 3.1 eV', factor_num)
show('Same pessimistic estimate: largest visible T', T_np)
show('0.1 eV tail: alpha*d at 0.5 eV', tail_depth)
show('1e18/cm3 defect carriers: alpha*d at 0.5 eV', defect_depth)
show('1e18/cm3 defect carriers: dc sigma', defect_sigma, 'S/cm')
show('Outer diamond face reflectance', ((n0-1)/(n0+1))**2)
print('tests ok')
```

Printed output:

```
Direct gap: 1.2 eV
Coupling energy Ep: 4 eV
Reduced mass / electron mass: 0.25
Each band mass / electron mass: 0.5
Background dielectric constant: 6
Diamond index: 2.4
Slab thickness: 2 um
Electron density: 0.5 1/angstrom^3
Absorption strength A: 7.377 eV^(3/2)
Static dielectric constant: 7.403
E=1.65 eV: eps1=7.362, eps2=1.818
  alpha=5.560e+04 1/cm, alpha*d=11.12
  T=1.48e-05, R=0.0084
E=2.20 eV: eps1=6.529, eps2=1.524
  alpha=6.606e+04 1/cm, alpha*d=13.21
  T=1.83e-06, R=0.0047
E=3.10 eV: eps1=6.090, eps2=1.058
  alpha=6.711e+04 1/cm, alpha*d=13.42
  T=1.49e-06, R=0.0022
Semiconductor: largest visible T: 1.478e-05
Semiconductor: largest visible R: 0.008383
Semiconductor: T at 0.5 eV: 0.9842
Same material, 0.1 um: T at 2.2 eV: 0.5188
Gap 0.3 eV: largest visible T = 3.38e-08
Gap 0.6 eV: largest visible T = 1.29e-07
Gap 0.9 eV: largest visible T = 4.42e-07
Gap 1.2 eV: largest visible T = 1.48e-05
Gap 1.5 eV: largest visible T = 1.89e-03
Gap 2.2 eV: largest visible T = 1.00e+00
Largest gap with visible T below 1%: 1.568 eV
Poor metal: plasma energy: 5 eV
Both metals: damping energy: 2 eV
Poor metal: largest visible T: 1.418e-08
Poor metal: largest visible R: 0.08103
Poor metal: T at 0.5 eV: 9e-16
Poor metal: kF times mean free path: 2.517
Good metal: plasma energy: 26.26 eV
Good metal: smallest visible R: 0.7195
Semiconductor sigma at 2.2 eV: 451.1 S/cm
Poor metal sigma at 2.2 eV: 760.9 S/cm
Sum of carrier mobilities: 20 cm2/Vs
Intrinsic carriers, 300 K: 7.387e+08 1/cm^3
Semiconductor dc sigma, 300 K: 2.367e-09 S/cm
Semiconductor dc sigma, 200 K: 1.176e-14 S/cm
Poor metal dc sigma: 1681 S/cm
With 0.8 eV indirect gap: dc sigma, 300 K: 5.421e-06 S/cm
Spectral weight used up to 3.1 eV: 0.5358 %
Exciton binding estimate: 0.06206 eV
Attraction factors at 1.65, 3.10 eV: 2.58, 1.67
Pessimistic bound on nonparabolic absorption factor at 3.1 eV: 0.5181
Same pessimistic estimate: largest visible T: 0.0009369
0.1 eV tail: alpha*d at 0.5 eV: 0.01205
1e18/cm3 defect carriers: alpha*d at 0.5 eV: 0.007795
1e18/cm3 defect carriers: dc sigma: 1.602 S/cm
Outer diamond face reflectance: 0.1696
tests ok
```
